\section*{Fröhlich emission and absorption rates for electrons in a polar semiconductor}

\section*{The problem}

An electron of charge $-e$ moves in an empty, isotropic, parabolic band, $E=\hbar^2k^2/2m$, of a cubic polar semiconductor such as GaAs. A longitudinal optical (LO) lattice vibration carries an electric field, and this field scatters the electron. The parts below lead from the dielectric properties of the crystal to the rates at which the electron absorbs and emits LO phonons.

The lattice is treated as a continuum, valid for wavelengths long compared with the lattice spacing. Let $\mathbf w$ be the relative displacement of the two sublattices, $\rho$ the corresponding reduced-mass density, and $Z\mathbf w$ the polarization produced by the displacement at fixed field. The electrons bound to the ions respond at once, with relative permittivity $\varepsilon_\infty$. Then
\begin{equation}
\rho\ddot{\mathbf w}=-\rho\omega_T^2\mathbf w+Z\boldsymbol{\mathcal E},\qquad
\mathbf D=\varepsilon_0\varepsilon_\infty\boldsymbol{\mathcal E}+Z\mathbf w ,
\label{eq:lattice}
\end{equation}
where $\omega_T$ is the frequency of vibrations without a macroscopic field. SI units are used in the formulas.

\section*{(a) The longitudinal frequency}

\textbf{Question.} Find the LO frequency $\omega$, and express $Z^2/\rho$ through $\omega$, $\varepsilon_\infty$ and the static permittivity $\varepsilon_s$.

\textbf{Solution.} Without free charge $\nabla\cdot\mathbf D=0$, so a plane wave obeys $\mathbf q\cdot\mathbf D=0$. In a longitudinal wave $\mathbf D$ is parallel to $\mathbf q$; hence $\mathbf D=0$ and
\begin{equation}
\boldsymbol{\mathcal E}=-\frac{Z}{\varepsilon_0\varepsilon_\infty}\mathbf w .
\label{eq:field}
\end{equation}
The force $Z\boldsymbol{\mathcal E}$ opposes the displacement for either sign of $Z$ and stiffens the vibration. Inserting it in the equation of motion gives
\begin{equation}
\omega^2=\omega_T^2+\frac{Z^2}{\rho\varepsilon_0\varepsilon_\infty}.
\label{eq:wl}
\end{equation}
In a static field, $\ddot{\mathbf w}=0$ gives $\mathbf w=Z\boldsymbol{\mathcal E}/\rho\omega_T^2$. Comparing $\mathbf D$ with $\varepsilon_0\varepsilon_s\boldsymbol{\mathcal E}$,
\begin{equation}
\varepsilon_s=\varepsilon_\infty+\frac{Z^2}{\varepsilon_0\rho\omega_T^2}
\quad\Longrightarrow\quad
\frac{\varepsilon_s}{\varepsilon_\infty}=1+\frac{Z^2}{\rho\varepsilon_0\varepsilon_\infty\omega_T^2}=\frac{\omega^2}{\omega_T^2}.
\end{equation}
This is the Lyddane--Sachs--Teller relation. Solving \eqref{eq:wl} for $Z^2/\rho$ and replacing $\omega_T^2$ by $\omega^2\varepsilon_\infty/\varepsilon_s$,
\begin{equation}
\frac{Z^2}{\rho}=\varepsilon_0\varepsilon_\infty\omega^2\left(1-\frac{\varepsilon_\infty}{\varepsilon_s}\right)
=\varepsilon_0\varepsilon_\infty^2\omega^2\kappa,\qquad
\kappa\equiv\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\label{eq:Z}
\end{equation}

\section*{(b) The coupling to one phonon}

\textbf{Question.} Quantize the vibration in a volume $V$ and find the squared matrix element $|M_{\mathbf q}|^2$ for the electron's interaction with mode $\mathbf q$. Write its strength with a dimensionless constant $\alpha$.

\textbf{Solution.} The energy density contains kinetic, elastic and field parts. With \eqref{eq:field} and \eqref{eq:wl},
\begin{equation}
\tfrac12\rho\dot w^2+\tfrac12\rho\omega_T^2w^2+\tfrac12\varepsilon_0\varepsilon_\infty\mathcal E^2
=\tfrac12\rho\left(\dot w^2+\omega^2w^2\right),
\end{equation}
so the mode is an oscillator of frequency $\omega$. Write
\begin{equation}
\mathbf w(\mathbf r)=\sum_{\mathbf q}\hat{\mathbf q}\,A\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).
\end{equation}
Because $\hat{\mathbf q}$ changes sign with $\mathbf q$, the Fourier component of $\mathbf w$ is $\hat{\mathbf q}A(a_{\mathbf q}-a^\dagger_{-\mathbf q})$, and that of $\dot{\mathbf w}$ is $-i\omega\hat{\mathbf q}A(a_{\mathbf q}+a^\dagger_{-\mathbf q})$. When the two squares are added, the terms $aa$ and $a^\dagger a^\dagger$ cancel. The total energy is $\rho V\omega^2A^2\sum_{\mathbf q}(a_{\mathbf q}a^\dagger_{\mathbf q}+a^\dagger_{\mathbf q}a_{\mathbf q})$. It must equal $\tfrac12\hbar\omega\sum_{\mathbf q}(a_{\mathbf q}a^\dagger_{\mathbf q}+a^\dagger_{\mathbf q}a_{\mathbf q})$, hence $A^2=\hbar/2\rho V\omega$.

The potential $\phi$ follows from $\boldsymbol{\mathcal E}=-\nabla\phi$. For the term with $a_{\mathbf q}$, $-iq\phi_{\mathbf q}=-ZA/\varepsilon_0\varepsilon_\infty$, so $\phi_{\mathbf q}=-iZA/(\varepsilon_0\varepsilon_\infty q)$. The electron's energy $-e\phi$ is
\begin{equation}
H'=\sum_{\mathbf q}\left(M_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{h.c.}\right),\qquad
M_{\mathbf q}=\frac{ieZA}{\varepsilon_0\varepsilon_\infty q}.
\end{equation}
Squaring and using \eqref{eq:Z},
\begin{equation}
|M_{\mathbf q}|^2=\frac{e^2}{\varepsilon_0^2\varepsilon_\infty^2q^2}\,\frac{\hbar}{2V\omega}\,\frac{Z^2}{\rho}
=\frac{C}{Vq^2},\qquad C=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0}.
\label{eq:M}
\end{equation}
If $\varepsilon_s=\varepsilon_\infty$, the vibration carries no polarization and the coupling vanishes. Define
\begin{equation}
\alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}} .
\label{eq:alpha}
\end{equation}
Since $\sqrt{m/2\hbar\omega}\,\sqrt{\hbar/2m\omega}=1/2\omega$, multiplication shows that
\begin{equation}
C=4\pi\alpha(\hbar\omega)^2\sqrt{\frac{\hbar}{2m\omega}} .
\label{eq:C}
\end{equation}

\section*{(c) The golden rule}

\textbf{Question.} Reduce the lowest-order absorption and emission rates to an integral over the phonon wave number $q$. The phonons have one frequency $\omega$ and thermal occupation $N=1/(e^{\hbar\omega/k_BT}-1)$.

\textbf{Solution.} The squared matrix element is $n|M_{\mathbf q}|^2$, with $n=N$ for absorption and $n=N+1$ for emission, from the action of $a$ and $a^\dagger$ on the phonon state. The electron goes to $\mathbf k+\mathbf q$ or $\mathbf k-\mathbf q$. With $\mu$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, and the upper sign for absorption,
\begin{equation}
W=\frac{2\pi}{\hbar}\,n\,\frac{V}{(2\pi)^3}\,2\pi\int_0^\infty q^2dq\int_{-1}^{1}d\mu\,\frac{C}{Vq^2}\,
\delta\!\left(\frac{\hbar^2(q^2\pm2kq\mu)}{2m}\mp\hbar\omega\right).
\end{equation}
The argument of the delta function has slope $\pm\hbar^2kq/m$ in $\mu$. The angular integral is therefore $m/\hbar^2kq$ if the root lies in $-1\le\mu\le1$, and zero otherwise. The factors $q^2$ cancel, which leaves
\begin{equation}
W=\frac{nCm}{2\pi\hbar^3k}\int_{q_{\min}}^{q_{\max}}\frac{dq}{q}
=\frac{nCm}{2\pi\hbar^3k}\ln\frac{q_{\max}}{q_{\min}} .
\label{eq:log}
\end{equation}
With \eqref{eq:C} and $\hbar k=\sqrt{2mE}$ the prefactor becomes
\begin{equation}
\frac{nCm}{2\pi\hbar^3k}=\frac{2\alpha nm\omega^2}{\sqrt{2mE}}\sqrt{\frac{\hbar}{2m\omega}}
=\alpha n\omega\sqrt{\frac{\hbar\omega}{E}} .
\label{eq:pre}
\end{equation}

\section*{(d) The rates in closed form}

\textbf{Question.} Find the limits of $q$ and evaluate both rates.

\textbf{Solution.} Let $q_0^2=2m\omega/\hbar$ and $x=E/\hbar\omega=k^2/q_0^2$. For absorption the root is $\mu=(q_0^2-q^2)/2kq$. The condition $\mu\le1$ means $q^2+2kq-q_0^2\ge0$, and $\mu\ge-1$ means $q^2-2kq-q_0^2\le0$. For positive $q$ these give
\begin{equation}
q_{\min}=\sqrt{k^2+q_0^2}-k,\qquad q_{\max}=\sqrt{k^2+q_0^2}+k .
\end{equation}
For emission $\mu=(q^2+q_0^2)/2kq$ is positive, and $\mu\le1$ means $q^2-2kq+q_0^2\le0$. This has solutions if $k\ge q_0$, that is $E\ge\hbar\omega$:
\begin{equation}
q_{\min}=k-\sqrt{k^2-q_0^2},\qquad q_{\max}=k+\sqrt{k^2-q_0^2}.
\end{equation}
In both cases $q_{\min}q_{\max}=q_0^2$, so $\ln(q_{\max}/q_{\min})=2\ln(q_{\max}/q_0)$. The identity $\operatorname{arsinh}y=\ln(y+\sqrt{y^2+1})$ then gives
\begin{align}
\text{absorption:}\quad&2\ln\left(\sqrt x+\sqrt{x+1}\right)=2\operatorname{arsinh}\sqrt x,\\
\text{emission:}\quad&2\ln\left(\sqrt{x-1}+\sqrt x\right)=2\operatorname{arsinh}\sqrt{x-1}.
\end{align}
Multiplying by \eqref{eq:pre},
\begin{align}
W_{\rm abs}(E)&=2\alpha\omega N\sqrt{\frac{\hbar\omega}{E}}\,\operatorname{arsinh}\sqrt{\frac{E}{\hbar\omega}},\label{eq:abs}\\
W_{\rm em}(E)&=2\alpha\omega(N+1)\sqrt{\frac{\hbar\omega}{E}}\,\operatorname{arsinh}\sqrt{\frac{E}{\hbar\omega}-1}\qquad(E>\hbar\omega),\label{eq:em}
\end{align}
and $W_{\rm em}=0$ for $E<\hbar\omega$.

\section*{(e) Limits, balance and typical wave number}

\textbf{Question.} Examine low and high energies, check detailed balance, and find the wave number that divides the events into equal halves.

\textbf{Solution.} For small $y$, $\operatorname{arsinh}y\approx y$. A slow electron therefore absorbs at the finite rate $2\alpha\omega N$, and just above threshold $W_{\rm em}\approx2\alpha\omega(N+1)\sqrt{x-1}$. The emission time $1/W_{\rm em}$ diverges at threshold, because the density of final states vanishes there. For $x\gg1$ both inverse hyperbolic sines approach $\ln(2\sqrt x)=\tfrac12\ln4x$, so both rates fall as $\alpha\omega n\ln(4x)/\sqrt x$.

The density of states is proportional to $\sqrt E$. From \eqref{eq:abs} and \eqref{eq:em},
\begin{equation}
\frac{\sqrt E\,W_{\rm abs}(E)}{\sqrt{E+\hbar\omega}\,W_{\rm em}(E+\hbar\omega)}=\frac{N}{N+1}=e^{-\hbar\omega/k_BT},
\end{equation}
since the remaining factors are equal. This is the condition for the two processes to balance in a Boltzmann distribution.

By \eqref{eq:log} the events are distributed as $dq/q$, uniformly in $\ln q$. The median is the geometric mean of the limits, $\sqrt{q_{\min}q_{\max}}=q_0$, at every energy where the process is allowed.

The rates count all events equally. A mobility depends on how much momentum each event removes, so $1/(W_{\rm abs}+W_{\rm em})$ is not in general the momentum relaxation time.

\section*{(f) The fastest emission}

\textbf{Question.} At what energy is emission fastest, and how fast is it?

\textbf{Solution.} Put $\sqrt x=\cosh t$ with $t\geq0$. Then $\sqrt{x-1}=\sinh t$, and the energy dependence of \eqref{eq:em} is
\begin{equation}
f=\frac{\operatorname{arsinh}\sqrt{x-1}}{\sqrt x}=\frac{t}{\cosh t},\qquad
\frac{df}{dt}=\frac{\cosh t-t\sinh t}{\cosh^2t}.
\end{equation}
The derivative vanishes when $t\tanh t=1$. The left side rises steadily from zero, so there is one solution, and it is a maximum because $f$ vanishes at $t=0$ and as $t\to\infty$. Numerically $t=1.1997$, which gives $x=3.277$ and $f=0.6627$. The shortest emission time is
\begin{equation}
\tau_{\min}=\frac{1}{0.6627\times2\alpha\omega(N+1)} .
\label{eq:taumin}
\end{equation}

\section*{(g) Numbers of GaAs size}

\textbf{Question.} Take as rough inputs for GaAs $m=0.067\,m_e$, $\hbar\omega=36$ meV, $\varepsilon_\infty=11$ and $\varepsilon_s=13$. Find $\alpha$ and the emission time at 100 meV, at low temperature and at 300 K. Over what energies is the time below 0.2 ps, and how firmly do the inputs fix the result?

\textbf{Solution.} Here $\kappa=1/11-1/13=0.01399$ and $q_0=0.2516\ \text{nm}^{-1}$. Since $\hbar^{-1}\sqrt{m/2\hbar\omega}=q_0/2\hbar\omega$, equation \eqref{eq:alpha} reads
\begin{equation}
\alpha=\frac{e^2}{4\pi\varepsilon_0}\,\frac{\kappa q_0}{2\hbar\omega}
=\frac{e^2}{4\pi\varepsilon_0}\,\frac{0.01399\times0.2516\ \text{nm}^{-1}}{2\times36\ \text{meV}}=0.0704 .
\end{equation}
With $\omega=54.69\ \text{ps}^{-1}$ the rate scale is $2\alpha\omega=7.70\ \text{ps}^{-1}$.

At $E=100$ meV the electron has $k=0.4193\ \text{nm}^{-1}$ before emission and $0.3355\ \text{nm}^{-1}$ after it. The difference and sum of these are $q_{\min}=0.0839$ and $q_{\max}=0.7548\ \text{nm}^{-1}$. Half the logarithm of their ratio is $2.1972/2=1.0986$, equal to $\operatorname{arsinh}\sqrt{100/36-1}$. With $\sqrt{36/100}=0.6$, the rate at low temperature ($N\to0$) is
\begin{equation}
W_{\rm em}=7.699\ \text{ps}^{-1}\times0.6\times1.0986=5.075\ \text{ps}^{-1},\qquad \frac1{W_{\rm em}}=0.197\ \text{ps}.
\end{equation}
At 300 K, $N=0.3306$. Stimulated emission multiplies the rate by $1.3306$, to $6.75\ \text{ps}^{-1}$, and the time falls to 0.148 ps. Absorption at this energy and temperature adds a separate rate of $1.96\ \text{ps}^{-1}$.

The energy dependence is visible on either side:
\begin{center}
\begin{tabular}{ccc}
$E$ (meV) & time, $T\to0$ (ps) & time, 300 K (ps)\\
50 & 0.260 & 0.195\\
100 & 0.197 & 0.148\\
200 & 0.204 & 0.153
\end{tabular}
\end{center}
The minimum lies at $3.277\times36=118$ meV, where \eqref{eq:taumin} gives 0.196 ps at low temperature and 0.147 ps at 300 K. The time is below 0.2 ps from 87 to 170 meV at low temperature, and from 49 to 714 meV at 300 K. The upper end of the second window is a property of the parabolic model. In GaAs the band is no longer parabolic at such energies, and other conduction-band valleys can be reached.

The digits of these times belong to the chosen inputs, not to the material. The constant $\kappa$ is a small difference of two reciprocals. If each permittivity may lie anywhere within $0.5$ of its rounded value, $\alpha$ ranges from 0.035 to 0.106, and the shortest low-temperature time from 0.39 to 0.13 ps. The rough inputs thus fix $\alpha$ and the emission time only to within a factor of about three between the extremes, roughly 0.1 to 0.4 ps at low temperature; even the first figure of $\alpha$ needs more precise permittivities.

\section*{(h) How far the golden rule can be trusted}

\textbf{Question.} Is the coupling weak enough for a lowest-order rate, and where does the result fail?

\textbf{Solution.} Compare the level width $\hbar W_{\rm em}$ with the phonon energy. At the maximum and low temperature the ratio is $2\alpha f=2\times0.0704\times0.6627=0.093$. The state is fairly well defined on the scale of $\hbar\omega$, but corrections of relative order $\alpha$, here up to several per cent, cannot be excluded.

A restricted calculation that does not use the golden rule shows one such correction. Keep the initial electron state at $x=3.277$ and the states with one emitted phonon whose final electron wave number is below $12q_0$, diagonalize the Hamiltonian in this space, and fit the decay of the initial state's probability. The fitted rate is 0.992 of the golden-rule value for $\alpha=0.02$ and 0.972 for $\alpha=0.0704$. The shortfall, 0.8\% and 2.8\% with this cutoff, grows roughly in proportion to $\alpha$. These figures are not exact to the last digit. Raising the cutoff increases the shortfall, because the omitted states add to the downward level shift, and the time interval of the fit also matters. For $\alpha=0.0704$, and for fits that leave out the short non-exponential start of the decay, the changes are a few tenths of a percentage point, so the shortfall is best read as about 3\%. States with two or more phonons are left out, and with them the level shift of the final electron, which is of the same order in $\alpha$ as that of the initial state. These figures therefore show the correction within this model only, and fix neither the size nor the sign of the full correction at order $\alpha$.

Close to threshold the condition is stricter. Since $|M_{\mathbf q}|^2\propto\alpha$, second-order level shifts are of order $\alpha\hbar\omega$ when $k$ is comparable with $q_0$. The square-root onset in \eqref{eq:em} is therefore unreliable when $E-\hbar\omega$ is not large compared with $\alpha\hbar\omega$.

The other conditions come from the setting. Occupied final states would block part of the scattering. Free carriers would screen the field and change the $1/q^2$ law in \eqref{eq:M}. In thin layers the phonon modes differ from the bulk waves used here. The numerical check checks the coupling by diagonalizing a lattice mode, and the rates by direct integration over final states.

\section*{Numbers as computed}
\begin{verbatim}
band mass (rough input): 0.067 m_e
LO phonon energy (rough input): 36 meV
eps_inf, eps_s (rough inputs): 11, 13
1/eps_inf - 1/eps_s: 0.01399
LO angular frequency: 54.69 rad/ps
coupling alpha: 0.0704
alpha range from rounding of eps: 0.035 to 0.106
rate scale 2 alpha w: 7.699 1/ps
phonon occupation N at 300 K: 0.3306
absorption rate for E -> 0, 300 K: 2.545 1/ps
kinematics of emission at E = 100 meV:
  k initial, k final: 0.4193, 0.3355 1/nm
  q_min, q_max: 0.0839, 0.7548 1/nm
  q_0: 0.2516 1/nm
  ln(q_max/q_min): 2.1972
  arsinh(sqrt(E/hw - 1)): 1.0986
  fraction of events with q < q_0: 0.5000
E = 20 meV: absorption rate 300 K 2.354 1/ps
E = 50 meV: absorption rate 300 K 2.164 1/ps
  emission rate T->0, 300 K: 3.847, 5.119 1/ps
  emission time T->0, 300 K: 0.260, 0.195 ps
E = 100 meV: absorption rate 300 K 1.960 1/ps
  emission rate T->0, 300 K: 5.075, 6.752 1/ps
  emission time T->0, 300 K: 0.197, 0.148 ps
E = 200 meV: absorption rate 300 K 1.720 1/ps
  emission rate T->0, 300 K: 4.906, 6.528 1/ps
  emission time T->0, 300 K: 0.204, 0.153 ps
maximum: t = 1.1997, E/hw = 3.2767, shape = 0.6627
energy of fastest emission: 118.0 meV
shortest emission time, T->0: 0.196 ps
shortest emission time, 300 K: 0.147 ps
T->0 shortest time over alpha range: 0.13 to 0.39 ps
emission time below 0.2 ps, T->0: 87 to 170 meV
emission time below 0.2 ps, 300 K: 49 to 714 meV
level width / phonon energy at maximum, T->0: 0.0933
one-phonon model decay / golden rule, alpha 0.02: 0.9919
one-phonon model decay / golden rule, example: 0.9723
largest relative deviation, quadrature vs formula: 2.9e-05
lattice-mode coupling, computed: 0.068041 model units
lattice-mode coupling, formula: 0.068041 model units
\end{verbatim}
